# Positivity alone does not make a kernel good: Fejér versus Jackson: a numerical check

```python
"""
Result under test: in the kernel polynomial method a nonnegative kernel need
not be narrow. A level at a in [-1, 1] is replaced by the density
  D(x; a) = [1 + 2 sum_{n=1}^{N-1} g_n T_n(a) T_n(x)] / (pi sqrt(1 - x^2)).
The mean square of x - a is exactly 1/N for the Fejer factors g_n, and close
to pi^2 (1 - a^2) / N^2 for the Jackson factors. The large Fejer value comes
from tails, not from the main peak, and the tails leak into spectral gaps.
Symbols: N number of moments, g damping factors, q = pi/(N+1), x = cos(theta),
W half-width of the energy window mapped onto [-1, 1], phi angle argument of
the kernel.
Model: dimerized tight-binding chain with alternating hoppings t1 and t2.
"""
import numpy as np
from scipy.optimize import brentq, linprog

pi = np.pi


def fejer(N):
    return 1 - np.arange(N) / N


def jackson(N):
    n, q = np.arange(N), pi / (N + 1)
    return ((N - n + 1) * np.cos(n * q) + np.sin(n * q) / np.tan(q)) / (N + 1)


def kernel(g, phi):
    """Periodic kernel k(phi), summed from its cosine series."""
    n = np.arange(1, len(g))
    return (1 + 2 * np.cos(np.outer(np.atleast_1d(phi), n)) @ g[1:]) / (2 * pi)


def theta_density(g, a, theta):
    """Broadened level as a density per unit theta on [0, pi]."""
    n = np.arange(1, len(g))
    return (1 + 2 * np.cos(np.outer(np.atleast_1d(theta), n))
            @ (g[1:] * np.cos(n * np.arccos(a)))) / pi


def midpoints(M):
    return (np.arange(M) + 0.5) * pi / M


def mean_square(g, a):
    """Mean of (x - a)^2 by quadrature over the broadened level."""
    M = 2 * len(g)
    th = midpoints(M)
    return np.sum((np.cos(th) - a) ** 2 * theta_density(g, a, th)) * pi / M


def jackson_mean_square(N, a):
    q = pi / (N + 1)
    s = N * np.sin(q) ** 2 / (N + 1)
    return s + a**2 * (2 * (1 - np.cos(q)) - 2 * s)


# --- mean-square widths: quadrature against the derived formulas
sizes = [64, 256, 1024]
for N in sizes:
    for a in (0.0, 0.6, 1.0):
        assert abs(mean_square(fejer(N), a) * N - 1) < 1e-8
        assert abs(mean_square(jackson(N), a) - jackson_mean_square(N, a)) < 1e-12
rms_F = np.array([np.sqrt(mean_square(fejer(N), 0.0)) for N in sizes])
rms_J = np.array([np.sqrt(mean_square(jackson(N), 0.0)) for N in sizes])
span = np.log(sizes[-1] / sizes[0])
slope_F = np.log(rms_F[-1] / rms_F[0]) / span
slope_J = np.log(rms_J[-1] / rms_J[0]) / span
assert abs(slope_F + 0.5) < 1e-6
assert abs(slope_J + 1.0) < 0.02        # finite-N corrections of order 1/N
assert abs(mean_square(jackson(1024), 0.6) * 1024**2 / (pi**2 * 0.64) - 1) < 0.01
assert abs(mean_square(jackson(1024), 1.0) * 1025**3 / pi**2 - 1) < 0.01

# --- average of the mean square over uniform theta_a equals 1 - g_1
for g in (fejer(32), jackson(32)):
    average = np.mean([mean_square(g, np.cos(t)) for t in midpoints(16)])
    assert abs(average - (1 - g[1])) < 1e-12

# --- positivity, closed kernels, and the undamped series as a contrast
N = 256
q = pi / (N + 1)
gF, gJ, gD = fejer(N), jackson(N), np.ones(N)
phi = midpoints(3001)
closed_F = np.sin(N * phi / 2) ** 2 / (2 * pi * N * np.sin(phi / 2) ** 2)
closed_J = (np.sin(q) ** 2 * np.cos((N + 1) * phi / 2) ** 2
            / (pi * (N + 1) * (np.cos(phi) - np.cos(q)) ** 2))
assert np.max(np.abs(kernel(gF, phi) - closed_F)) < 1e-8
assert np.max(np.abs(kernel(gJ, phi) - closed_J)) < 1e-8
assert min(kernel(gF, phi).min(), kernel(gJ, phi).min()) > -1e-10
undamped_ratio = kernel(gD, phi).min() / kernel(gD, 0.0)[0]
undamped_ms = mean_square(gD, 0.0)
assert undamped_ratio < -0.1 and abs(undamped_ms) < 1e-10

# --- amplitudes c behind the kernels: autocorrelation and cost of jumps


def autocorrelation(c):
    return np.correlate(c, c, "full")[len(c) - 1:]


path = 0.5 * (np.eye(N, k=1) + np.eye(N, k=-1))
values, vectors = np.linalg.eigh(path)
assert abs(values[-1] - np.cos(q)) < 1e-12
assert np.max(np.abs(autocorrelation(vectors[:, -1]) - gJ)) < 1e-8
assert np.max(np.abs(autocorrelation(np.full(N, N**-0.5)) - gF)) < 1e-12
c = np.random.default_rng(1).normal(size=40)
c /= np.linalg.norm(c)
jumps = np.diff(np.concatenate(([0.0], c, [0.0])))
assert abs(1 - autocorrelation(c)[1] - 0.5 * np.sum(jumps**2)) < 1e-12
assert kernel(autocorrelation(c), phi).min() > -1e-10

# --- largest g_1 of any nonnegative kernel, found by linear programming
N_lp = 12
grid = np.linspace(0, pi, 2001)
cosines = np.cos(np.outer(grid, np.arange(1, N_lp)))
cost = np.zeros(N_lp - 1)
cost[0] = -1
lp = linprog(cost, A_ub=-2 * cosines, b_ub=np.ones(len(grid)),
             bounds=[(None, None)] * (N_lp - 1), method="highs")
assert lp.status == 0
best_g1 = -lp.fun
# positivity is imposed on a grid only, hence the finite tolerance
assert abs(best_g1 - np.cos(pi / (N_lp + 1))) < 2e-4

# --- full width at half maximum of the main peak


def fwhm(g):
    top = kernel(g, 0.0)[0]
    return 2 * brentq(lambda p: kernel(g, p)[0] - top / 2, 0, 2 * pi / len(g))


fw_F, fw_J = fwhm(gF), fwhm(gJ)
u_F = brentq(lambda u: (np.sin(u) / u) ** 2 - 0.5, 0.5, 3)
u_J = brentq(lambda u: (np.cos(u) / (1 - (2 * u / pi) ** 2)) ** 2 - 0.5, 1.6, 3)
assert abs(fw_F * N / (4 * u_F) - 1) < 0.01
assert abs(fw_J * (N + 1) / (4 * u_J) - 1) < 0.01
assert fw_F < fw_J
assert abs(fwhm(fejer(512)) / fw_F - 0.5) < 0.01

# --- where the mean square comes from (level at a = 0)
d = 0.1
M = 16000
th = midpoints(M)
x = np.cos(th)
outside = np.abs(x) > d
tail_weight, tail_share = [], []
for g in (gF, gJ):
    p = theta_density(g, 0.0, th) * pi / M
    tail_weight.append(p[outside].sum())
    tail_share.append((p * x**2)[outside].sum() / (p * x**2).sum())
share_F_formula = 1 - 2 / pi * np.arcsin(d)
assert abs(tail_share[0] - share_F_formula) < 0.005   # oscillation of order 1/N
weight_F_formula = 2 * np.sqrt(1 - d**2) / (pi * N * d)
assert abs(tail_weight[0] / weight_F_formula - 1) < 0.08
share_J_formula = 2 / (pi * N) * (2 * np.sqrt(1 - d**2) / d - np.arccos(d))
assert abs(tail_share[1] / share_J_formula - 1) < 0.10

# --- two levels closer than the Fejer rms width are still resolved
W = 2.0
half_split = 0.02
dip = []
for g in (gF, gJ):
    def pair(xx):
        t = np.arccos(xx)
        return (theta_density(g, half_split, t)[0]
                + theta_density(g, -half_split, t)[0]) / np.sin(t)
    dip.append(pair(0.0) / pair(half_split))
assert 2 * half_split < rms_F[1] and max(dip) < 0.7

# --- number of Fejer moments that matches the Jackson rms at N = 256
ms_J = rms_J[1] ** 2
N_match = int(np.ceil(1 / ms_J))


def fejer_ms_closed(n_mom):
    """Mean square for a = 0 from the closed kernel; here x = -sin(phi)."""
    p = midpoints(2 * n_mom)
    k = np.sin(n_mom * p / 2) ** 2 / (2 * pi * n_mom * np.sin(p / 2) ** 2)
    return 2 * np.sum(np.sin(p) ** 2 * k) * pi / len(p)


assert fejer_ms_closed(N_match) <= ms_J < fejer_ms_closed(N_match - 1)

# --- dimerized chain: Chebyshev moments by recursion on a ring
t1, t2, sites, n_max = 1.0, 0.6, 1024, 512
hop = np.where(np.arange(sites) % 2 == 0, t1, t2) / W


def apply_h(v):
    return hop * np.roll(v, -1) + np.roll(hop * v, 1)


start = np.zeros(sites)
start[0] = 1.0
older, newer = start, apply_h(start)
moments = [1.0, newer[0]]
for _ in range(2, n_max):
    older, newer = newer, 2 * apply_h(newer) - older
    moments.append(newer[0])
moments = np.array(moments)

# infinite-chain band energies give the same moments by an average over k
k_points = (np.arange(4096) + 0.5) * 2 * pi / 4096
band = np.sqrt(t1**2 + t2**2 + 2 * t1 * t2 * np.cos(k_points)) / W
for n in range(0, n_max, 7):
    both = 0.5 * (np.cos(n * np.arccos(band)) + np.cos(n * np.arccos(-band)))
    assert abs(both.mean() - moments[n]) < 1e-10
gap = 2 * W * band.min()
assert abs(gap - 2 * abs(t1 - t2)) < 1e-4


def midgap(g):
    """Density of states per site at E = 0 in 1/eV."""
    n = np.arange(1, len(g))
    return (1 + 2 * np.sum(g[1:] * moments[1:len(g)] * np.cos(n * pi / 2))) / (pi * W)


leak_sizes = [128, 256, 512]
leak_F = [midgap(fejer(n)) for n in leak_sizes]
leak_J = [midgap(jackson(n)) for n in leak_sizes]
for n, value in zip(leak_sizes, leak_F):
    exact = np.mean((1 - np.cos(n * np.arccos(band))) / (pi * n * band**2)) / W
    assert abs(value - exact) < 1e-10

A, B = t1**2 + t2**2, abs(t1**2 - t2**2)
pref_F = W / (pi * B)
pref_J = pi / W * (2 * W**4 * A / B**3 - W**2 / B)
mean_pref = {}
for first, last, tol in ((128, 256, 0.06), (256, 512, 0.03)):
    window = range(first, last, 4)
    mF = np.mean([n * midgap(fejer(n)) for n in window])
    mJ = np.mean([(n + 1) ** 3 * midgap(jackson(n)) for n in window])
    mean_pref[first] = (mF, mJ)
    # tolerance covers what is left of the band-edge oscillations in N
    assert abs(mF / pref_F - 1) < tol and abs(mJ / pref_J - 1) < tol

# --- numbers for the text
print("RMS WIDTH, level at a = 0, dimensionless x")
for N_i, f, j in zip(sizes, rms_F, rms_J):
    print(f"N = {N_i}: Fejer {f:.5f}, Jackson {j:.6f}")
print(f"log-log slope, N = 64 to 1024: Fejer {slope_F:.4f}, Jackson {slope_J:.4f}")
print(f"Jackson rms at a = 1, N = 256: {np.sqrt(mean_square(gJ, 1.0)):.6f}")
print("KERNEL DATA: N = 256 unless stated otherwise")
print(f"g_1: Fejer {gF[1]:.6f}, Jackson {gJ[1]:.6f}")
print(f"g_2: Fejer {gF[2]:.6f}, Jackson {gJ[2]:.6f}")
print(f"undamped kernel, lowest value / peak: {undamped_ratio:.3f}")
print(f"undamped mean square below 1e-10: {abs(undamped_ms) < 1e-10}")
print(f"largest g_1 from linear program, N = 12: {best_g1:.5f}")
print(f"cos(pi/13): {np.cos(pi / 13):.5f}")
print(f"Fejer g_1 for N = 12: {fejer(12)[1]:.5f}")
print(f"FWHM in phi: Fejer {fw_F:.5f}, Jackson {fw_J:.5f}")
print(f"large-N limit of N*FWHM: Fejer {4 * u_F:.3f}, Jackson {4 * u_J:.3f}")
print(f"weight beyond |x| = 0.1: Fejer {tail_weight[0]:.4f}, Jackson {tail_weight[1]:.6f}")
print(f"share of mean square beyond 0.1: Fejer {tail_share[0]:.4f}, Jackson {tail_share[1]:.4f}")
print(f"Fejer share from 1-(2/pi)arcsin(0.1): {share_F_formula:.4f}")
print(f"Fejer moments to match Jackson rms: {N_match}")
print("CHAIN MODEL")
print(f"t1 = {t1} eV, t2 = {t2} eV, W = {W} eV, ring of {sites} sites")
print(f"gap: {gap:.3f} eV")
print(f"rms width, N = 256: Fejer {W * rms_F[1]:.4f} eV, Jackson {W * rms_J[1]:.4f} eV")
print(f"FWHM, N = 256: Fejer {W * fw_F:.4f} eV, Jackson {W * fw_J:.4f} eV")
print(f"two test levels, separation: {2 * half_split * W:.3f} eV")
print(f"density midway / at level: Fejer {dip[0]:.3f}, Jackson {dip[1]:.3f}")
print("false midgap density per site, 1/eV")
for n, f, j in zip(leak_sizes, leak_F, leak_J):
    print(f"N = {n}: Fejer {f:.3e}, Jackson {j:.3e}, ratio {f / j:.0f}")
print("prefactors, 1/eV: N*density (Fejer), (N+1)^3*density (Jackson)")
print(f"formula: Fejer {pref_F:.4f}, Jackson {pref_J:.1f}")
for first, (f, j) in mean_pref.items():
    print(f"mean over N = {first} to {2 * first - 4}, step 4: Fejer {f:.4f}, Jackson {j:.1f}")
print("finished without a failed check")
```

Running it gives:

```
RMS WIDTH, level at a = 0, dimensionless x
N = 64: Fejer 0.12500, Jackson 0.047940
N = 256: Fejer 0.06250, Jackson 0.012200
N = 1024: Fejer 0.03125, Jackson 0.003063
log-log slope, N = 64 to 1024: Fejer -0.5000, Jackson -0.9920
Jackson rms at a = 1, N = 256: 0.000766
KERNEL DATA: N = 256 unless stated otherwise
g_1: Fejer 0.996094, Jackson 0.999925
g_2: Fejer 0.992188, Jackson 0.999702
undamped kernel, lowest value / peak: -0.217
undamped mean square below 1e-10: True
largest g_1 from linear program, N = 12: 0.97094
cos(pi/13): 0.97094
Fejer g_1 for N = 12: 0.91667
FWHM in phi: Fejer 0.02174, Jackson 0.02907
large-N limit of N*FWHM: Fejer 5.566, Jackson 7.470
weight beyond |x| = 0.1: Fejer 0.0251, Jackson 0.000239
share of mean square beyond 0.1: Fejer 0.9374, Jackson 0.0454
Fejer share from 1-(2/pi)arcsin(0.1): 0.9362
Fejer moments to match Jackson rms: 6719
CHAIN MODEL
t1 = 1.0 eV, t2 = 0.6 eV, W = 2.0 eV, ring of 1024 sites
gap: 0.800 eV
rms width, N = 256: Fejer 0.1250 eV, Jackson 0.0244 eV
FWHM, N = 256: Fejer 0.0435 eV, Jackson 0.0581 eV
two test levels, separation: 0.080 eV
density midway / at level: Fejer 0.089, Jackson 0.502
false midgap density per site, 1/eV
N = 128: Fejer 7.552e-03, Jackson 1.198e-04, ratio 63
N = 256: Fejer 4.116e-03, Jackson 1.286e-05, ratio 320
N = 512: Fejer 2.110e-03, Jackson 1.595e-06, ratio 1323
prefactors, 1/eV: N*density (Fejer), (N+1)^3*density (Jackson)
formula: Fejer 0.9947, Jackson 251.0
mean over N = 128 to 252, step 4: Fejer 0.9954, Jackson 253.0
mean over N = 256 to 508, step 4: Fejer 0.9967, Jackson 250.6
finished without a failed check
```
